# Elastic thermal stress in aluminium on silicon, and why films yield

## Problem

An aluminium film 1000 nm thick covers a silicon wafer 500 µm thick. The film is free of stress at 693 K, and the pair is then cooled uniformly to 293 K. Take these rough typical values for aluminium: Young modulus $E=70$ GPa, Poisson ratio $\nu=0.35$ and linear expansion coefficient $\alpha_f=23.1\times10^{-6}$ K$^{-1}$. For silicon take $\alpha_s=2.6\times10^{-6}$ K$^{-1}$.

(a) What stress would the film carry if it stayed elastic?

(b) Would an ordinary film carry that stress?

Tension is positive, and $\theta=400$ K denotes the temperature drop, a positive number. The film is treated as isotropic and linearly elastic, with constant coefficients. It is perfectly bonded, and the wafer is at first taken as rigid apart from its own thermal contraction.

## A tempting solution

If both materials were free, aluminium would shrink by $\alpha_f\theta=0.924\,\%$ and silicon by $\alpha_s\theta=0.104\,\%$. The bond holds the film to the smaller contraction, so the film is stretched by the difference, $0.820\,\%$. Hooke's law then gives

$$
\sigma=E(\alpha_f-\alpha_s)\theta
=(70\ \text{GPa})(0.00820)=0.574\ \text{GPa}.
$$

The film therefore sits at room temperature under a tension of 0.574 GPa.

## Where it fails

The strain is right. The first fault is the relation $\sigma=E\varepsilon$, which describes a bar pulled along one direction with its sides free. Such a bar, stretched by $\varepsilon$ along $x$, contracts by $\nu\varepsilon$ along $y$. The film cannot do this: the wafer imposes the same stretch along $y$ as along $x$. A second tension is needed to prevent the sideways contraction, and it raises the stress along $x$ as well.

The second fault is in the last sentence. An elastic formula gives the stress that would exist if the material remained elastic. Whether it does so is a separate question, which needs the strength of the film.

## Right solution, part (a)

**The strain.** Let $\varepsilon$ be the elastic strain of the film in any in-plane direction. The total strain of the film is its thermal strain plus its elastic strain, and must equal the thermal strain of the wafer:

$$
-\alpha_f\theta+\varepsilon=-\alpha_s\theta
\quad\Longrightarrow\quad
\varepsilon=(\alpha_f-\alpha_s)\theta .
$$

Since $\alpha_f>\alpha_s$ and $\theta>0$, the strain is positive and the film is in tension. Heating from the stress-free state would reverse the sign. Numerically,

$$
\varepsilon=(23.1-2.6)\times10^{-6}\ \text{K}^{-1}\times400\ \text{K}=0.00820 .
$$

**The stress.** Let $z$ be normal to the film. Far from the edges nothing varies along $x$ or $y$, so force balance makes $\sigma_z$ independent of $z$. It vanishes at the free surface, hence throughout the film. By symmetry $\sigma_x=\sigma_y=\sigma$. Hooke's law for the $x$ direction becomes

$$
\varepsilon=\frac{\sigma_x-\nu\sigma_y-\nu\sigma_z}{E}
=\frac{(1-\nu)\sigma}{E}.
$$

Solving for $\sigma$ gives

$$
\sigma=M\varepsilon=\frac{E}{1-\nu}(\alpha_f-\alpha_s)\theta,
\qquad M=\frac{E}{1-\nu}.
$$

The quantity $M$ is the biaxial modulus. Here

$$
M=\frac{70\ \text{GPa}}{0.65}=107.7\ \text{GPa},\qquad
\sigma=(107.7\ \text{GPa})(0.00820)=0.883\ \text{GPa}=883\ \text{MPa}.
$$

This is the purely elastic answer: nearly 0.9 GPa of tension, or 2.208 MPa for each kelvin of cooling.

For $\nu=0$ there is no sideways contraction to prevent, and $M=E$. For an incompressible film, $\nu=1/2$, the modulus is $2E$. It stays finite because the film is free to become thinner. The elastic strain along the normal is

$$
\varepsilon_z=\frac{\sigma_z-\nu(\sigma_x+\sigma_y)}{E}
=-\frac{2\nu\sigma}{E}=-\frac{2\nu}{1-\nu}\varepsilon=-0.883\,\% .
$$

Its digits resemble those of the stress by coincidence of the chosen values.

**How far the elastic number can be trusted.** The real wafer gives way slightly. The film pulls its top surface inward with a force per unit width $f=\sigma h$, where $h$ is the film thickness. Let $h_s$ be the wafer thickness and $M_s=180.7$ GPa its biaxial modulus, for a wafer with a (100) surface. Uniform compression contributes a surface strain $-f/(M_sh_s)$. The force also has a moment $fh_s/2$ about the wafer's midplane. Dividing by the bending stiffness $M_sh_s^3/12$ and multiplying by the distance $h_s/2$ gives a bending strain $-3f/(M_sh_s)$. The sum is $-4f/(M_sh_s)$. This reduces the film stress, relative to $\sigma$, by

$$
\frac{M}{\sigma}\,\frac{4\sigma h}{M_sh_s}=\frac{4Mh}{M_sh_s}
=\frac{4(107.7)(1\ \text{µm})}{(180.7)(500\ \text{µm})}=0.48\,\%,
$$

to leading order in $h/h_s$. A rigid wafer is a good approximation here.

Larger changes come from the material data. Aluminium crystals are not quite isotropic: with rough cubic constants $C_{11}=107$, $C_{12}=61$ and $C_{44}=28$ GPa and the same strain, a film with (100) planes parallel to the surface would carry 0.807 GPa, and one with (111) planes 0.925 GPa. Other published sets of constants move these values by about 0.01 GPa. The expansion coefficients also grow with temperature. With rough slopes of $13\times10^{-9}$ K$^{-2}$ for aluminium and $4\times10^{-9}$ K$^{-2}$ for silicon above 293 K, the extra strain is

$$
\tfrac12(13-4)\times10^{-9}\ \text{K}^{-2}\,(400\ \text{K})^2=0.00072 .
$$

This raises the isotropic result by 8.8 %, to 0.961 GPa. The aluminium slope is on the low side for so wide a range: tabulated expansion data give a mismatch near 0.92 %, a rise of about 12 %, to about 0.99 GPa. In linear elasticity the modulus to use is that at the final temperature, because the elastic stress is set by the final elastic strain. At strains near 1 % the stiffness of aluminium also falls with the strain itself, which lowers the stress by a few per cent and is neglected here. None of these corrections changes the scale of the answer.

## Right solution, part (b)

**When yielding starts.** Take 200 MPa as a rough strength $\sigma_Y$ for an aluminium film of this thickness near room temperature. The von Mises criterion compares $\sigma_Y$ with the equivalent stress

$$
\sigma_e=\sqrt{\tfrac12\left[(\sigma_x-\sigma_y)^2+(\sigma_y-\sigma_z)^2+(\sigma_z-\sigma_x)^2\right]}
=\sqrt{\tfrac12(0+\sigma^2+\sigma^2)}=\sigma .
$$

Yielding therefore begins when $\sigma=\sigma_Y$. If the strength is held constant during cooling, this happens after a drop

$$
\theta_Y=\frac{\sigma_Y}{M(\alpha_f-\alpha_s)}
=\frac{200\ \text{MPa}}{2.208\ \text{MPa/K}}=90.6\ \text{K}.
$$

Less than a quarter of the cooling is elastic. A hot film is weaker: if its strength were 50 MPa at the start and stayed there, yielding would begin after only 22.6 K.

**What happens to the remaining strain.** The wafer still imposes the full $0.820\,\%$. Without hardening, and with $\sigma_Y=200$ MPa throughout, the elastic part stops at $\sigma_Y/M=0.186\,\%$. The rest is plastic:

$$
\varepsilon_p=\varepsilon-\frac{\sigma_Y}{M}=0.820\,\%-0.186\,\%=0.634\,\% .
$$

The film ends at 200 MPa, not 883 MPa. The mismatch has not disappeared; most of it has been taken up by permanent deformation.

Reheating shows the difference. The film first unloads elastically, so in this model its stress reaches zero after about 91 K of warming, far below the original stress-free temperature of 693 K. If its compressive strength is also 200 MPa, a further 91 K brings it to yield in compression.

**Why the strength is so low.** Consider a film with (111) planes parallel to its surface. Aluminium slips on {111} planes along ⟨110⟩ directions. Take the film normal $\hat z=(1,1,1)/\sqrt3$, an inclined slip plane with normal $\hat n=(-1,1,1)/\sqrt3$, and the slip direction $\hat b=(1,1,0)/\sqrt2$. An in-plane tension $\sigma$ equals a uniform tension in all directions minus a tension $\sigma$ along $\hat z$. The uniform part produces no shear, so the resolved shear stress has magnitude

$$
\tau=\sigma\,|\hat b\cdot\hat z|\,|\hat n\cdot\hat z|
=\sigma\sqrt{\tfrac23}\;\tfrac13=0.272\,\sigma .
$$

At the elastic prediction this is 240 MPa. To slide a whole perfect plane at once would take roughly $\mu/(2\pi)=4.1$ GPa, where $\mu=E/[2(1+\nu)]=25.9$ GPa is the shear modulus. A perfect crystal would thus have no need to slip. Ordinary films contain dislocations, which let slip spread a little at a time.

Suppose a dislocation runs through the film from top to bottom on the inclined plane. As it advances, it leaves a dislocation line near the interface. Motion is possible when the work done by the film stress pays for that line.

Let $\phi$ be the angle between $\hat n$ and $\hat z$. Then $\cos\phi=1/3$ and $\sin\phi=2\sqrt2/3$. Each unit length of advance sweeps an area $h/\sin\phi$, across which the crystal slips by the Burgers vector, of length $b=0.286$ nm. The work per unit advance is therefore

$$
\tau b\,\frac{h}{\sin\phi}
=\sigma hb\,\frac{\sqrt{2/3}/3}{2\sqrt2/3}
=\sigma h\,\frac{b}{2\sqrt3}=0.289\,\sigma hb .
$$

For the cost, treat the new line as an edge dislocation. Its shear stress on the slip plane at distance $r$ is $\mu b/[2\pi(1-\nu)r]$. While the slip is built up from zero to $b$, this stress grows in proportion, which gives a factor $1/2$ in the work. Cutting off the field at $r=b$ near the core and at $r=h$ because of the free surface, the energy per unit length is

$$
W=\frac12\int_b^h\frac{\mu b^2}{2\pi(1-\nu)r}\,dr
=\frac{\mu b^2}{4\pi(1-\nu)}\ln\frac hb=2.12\ \text{nJ/m}.
$$

Equating work and cost gives the stress at which the dislocation can advance:

$$
\sigma_c=\frac{W}{0.289\,hb}
=\frac{2.12\times10^{-9}\ \text{J/m}}{0.289\,(10^{-6}\ \text{m})(0.286\times10^{-9}\ \text{m})}
\approx26\ \text{MPa}.
$$

This is an estimate: the cutoffs are approximate, and the real line is partly screw in character. The stiffer silicon raises the cost, by a factor near 1.4. Doubling $W$, which corresponds to a rigid wafer and is thus a generous allowance, gives 51 MPa. Both values lie far below 883 MPa. They also lie below the assumed strength of 200 MPa, which leaves room for grain boundaries and other dislocations to obstruct the motion. The estimate assumes a free top surface. The native oxide on a real film can force a second line to be left at the top, which raises $\sigma_c$ and the limiting thickness found below.

**When the film could stay elastic.** Because $\sigma_c$ varies as $\ln(h/b)/h$, thin films resist this mechanism better. Setting $\sigma_c=883$ MPa gives $h\approx14$ nm, or 34 nm with the doubled line energy. Below a few tens of nanometres, then, this mechanism need not relax the elastic stress. The estimate is crude there, since the cutoffs matter more. Thicker films can also exceed $\sigma_c$ if obstacles are strong enough.

## Comparison with real films

A micrometre-thick aluminium film cooled from about 700 K is a realistic case for metallization on silicon wafers. The assumption that fails is elasticity: with the rough strength used here, it overstates the final stress by a factor of 4.4. Cooling also starts at 0.74 of aluminium's melting temperature, where creep can relax stress even below the short-time yield strength. Grain size, alloying and a covering layer can change the strength, so 200 MPa is not a universal value. If a film already carries stress at the upper temperature, that stress must be added to the elastic result before yield is assessed. Simple addition assumes, as here, a modulus that does not change with temperature. The numerical output below collects the values used.

## Computed values

```
Al Young modulus: 70.0 GPa
Al Poisson ratio: 0.35
Al expansion: 23.1 1e-6/K
Si expansion: 2.6 1e-6/K
Temperature drop: 400 K
Initial temperature: 693 K
Final temperature: 293 K
Film thickness: 1000 nm
Wafer thickness: 500 um
Free Al contraction: 0.924 %
Free Si contraction: 0.104 %
Elastic in-plane strain: 0.820 %
Elastic normal strain: -0.883 %
Biaxial modulus: 107.7 GPa
Elastic stress: 0.883 GPa
Elastic stress converted: 883 MPa
Stress from energy derivative: 0.883 GPa
Wrong uniaxial estimate: 0.574 GPa
Stress per kelvin: 2.208 MPa/K
Rough film strength: 200 MPa
Elastic stress / strength: 4.42
Cooling to yield: 90.6 K
First yielding 1-K step: 91 K
Elastic strain at yield: 0.186 %
Final plastic in-plane strain: 0.634 %
Rough hot strength: 50 MPa
Cooling to yield if hot-soft: 22.6 K
Initial T / Al melting T: 0.74
Al shear modulus: 25.9 GPa
Largest Schmid factor: 0.272
Resolved elastic shear stress: 240 MPa
Crude ideal shear strength: 4.1 GPa
Burgers vector length: 0.286 nm
In-plane opening / Burgers length: 0.289
Dislocation line energy: 2.124 nJ/m
Dislocation-motion stress: 25.7 MPa
Same, doubled line energy: 51.4 MPa
Thickness limit estimate: 13.8 nm
Same, doubled line energy: 34.1 nm
Si(100) biaxial modulus: 180.7 GPa
Wafer-compliance loss, bilayer: 0.476 %
Wafer-compliance loss, formula: 0.477 %
Al(100) biaxial modulus: 98.4 GPa
Al(111) biaxial modulus: 112.8 GPa
Al(100) elastic stress: 0.807 GPa
Al(111) elastic stress: 0.925 GPa
Al expansion slope, rough: 13.0 1e-9/K^2
Si expansion slope, rough: 4.0 1e-9/K^2
Stress with varying expansion: 0.961 GPa
Varying-expansion change: 8.8 %
Finite-strain misfit change: 0.9 %
```
